**Periodic and isolated energies of a Gaussian charge in a cubic cell**

The program tests $E_{\rm per}-E_{\rm iso}=(Kq^2/\varepsilon)\,[-\alpha/L+4\pi s^2/L^3-\sum_{\mathbf R\ne0}\operatorname{erfc}(R/2s)/R]$. Here $q$ is the charge number, $s$ the Gaussian standard deviation per axis, $L$ the cell side, $\varepsilon$ the dielectric constant, $\mathbf R$ a lattice vector and $K$ = 1 Ry bohr. It asserts that $\alpha$ does not depend on the width used to evaluate it and agrees with a real-space sum over neutral cubes; both routes print 2.83729748. It also asserts the derivative with respect to $s^2$, the isolated energy, the nearest-image bound, and agreement of the full formula with a grid solution of Poisson's equation in four cells. For a model charge of −3 in GaAs with $L$ = 1.695 nm, the difference is −0.952 eV. A tetrahedral charge with the same second moment leaves a remainder that falls nearly as $L^{-5}$, about $-4\times10^{-5}$ eV in that cell. A model of wavevector-dependent screening is asserted to add an inverse-volume term, which here nearly cancels the one from the finite width.

## Program and output

```python
"""
Result under test, for a Gaussian charge q of standard deviation s per axis
in a cubic cell of side L filled with a local isotropic dielectric eps:
  E_periodic - E_isolated
    = (K q^2/eps) [ -alpha/L + 4 pi s^2/L^3 - sum_{R!=0} erfc(R/2s)/R ]
K = e^2/2 in Gaussian-type units: 1 Ry bohr, here converted to eV nm.
alpha is the cubic lattice constant of a point charge in a uniform background.
The periodic energy uses a neutralizing background and zero mean potential.
"Reduced" energies below are energies divided by K q^2/eps, in 1/nm.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.special import erf, erfc, gammainc

pi = np.pi
root_pi = np.sqrt(pi)


def nonzero_integer_vectors(nmax):
    axis = np.arange(-nmax, nmax + 1)
    vectors = np.array(np.meshgrid(axis, axis, axis, indexing="ij"))
    vectors = vectors.reshape(3, -1).T
    return vectors[np.any(vectors != 0, axis=1)]


vectors = nonzero_integer_vectors(20)
norm2 = np.sum(vectors**2, axis=1).astype(float)
norm = np.sqrt(norm2)


def reciprocal_energy(width, side):
    """Reduced periodic energy as an explicit reciprocal-lattice sum."""
    g2 = 4 * pi**2 * norm2 / side**2
    return 4 * pi / side**3 * np.sum(np.exp(-g2 * width**2) / g2)


def overlap_sum(width, side):
    return np.sum(erfc(norm * side / (2 * width)) / (norm * side))


def grid_energy(width, side, points=64):
    """Reduced periodic energy: density on a grid, Poisson equation by FFT."""
    x = np.arange(points) * side / points
    line = np.zeros(points)
    for image in range(-7, 8):
        line += np.exp(-(x - side / 2 - image * side)**2 / (2 * width**2))
    line /= np.sqrt(2 * pi) * width
    density = line[:, None, None] * line[None, :, None] * line[None, None, :]
    g = 2 * pi * np.fft.fftfreq(points, d=side / points)
    g2 = g[:, None, None]**2 + g[None, :, None]**2 + g[None, None, :]**2
    g2[0, 0, 0] = 1.0
    potential_g = 4 * pi * np.fft.fftn(density) / g2
    potential_g[0, 0, 0] = 0.0
    potential = np.fft.ifftn(potential_g).real
    return np.sum(density * potential) * (side / points)**3


def isolated_field_energy(width):
    """Reduced isolated energy from the field of the enclosed charge."""
    cutoff = 12.0  # in units of width; all charge is enclosed beyond it
    inner = quad(lambda u: gammainc(1.5, u * u / 2)**2 / u**2,
                 0, cutoff, epsabs=1e-13, epsrel=1e-12, limit=200)[0]
    return (inner + 1 / cutoff) / width


# Lattice constant alpha: must not depend on the width used to evaluate it
def alpha_from_width(t):
    return (4 * pi * t**2 - overlap_sum(t, 1.0)
            + 1 / (root_pi * t) - reciprocal_energy(t, 1.0))


alpha = alpha_from_width(0.20)
for t in (0.08, 0.12, 0.30, 0.40):
    assert abs(alpha_from_width(t) - alpha) < 1e-10


# Independent alpha: point charges minus uniform cubes, summed in real space
def neutral_cube_sum(nmax):
    v = np.arange(-nmax, nmax + 1, dtype=float)
    r2 = v[:, None, None]**2 + v[None, :, None]**2 + v[None, None, :]**2
    r2[nmax, nmax, nmax] = np.inf
    cube_integral = 3 * np.log(2 + np.sqrt(3)) - pi / 2
    return np.sum(1 / np.sqrt(r2)) - (2 * nmax + 1)**2 * cube_integral


w1, w2 = 41**2, 81**2  # truncation error falls as the inverse of these
cube_limit = (w2 * neutral_cube_sum(40) - w1 * neutral_cube_sum(20)) / (w2 - w1)
alpha_real_space = -(cube_limit - pi / 6)
assert abs(alpha_real_space - alpha) < 1e-6

# Derivative with respect to squared width, with visible image overlap
u, h = 0.0625, 2e-5


def difference_unit_cell(squared_width):
    w = np.sqrt(squared_width)
    return reciprocal_energy(w, 1.0) - 1 / (root_pi * w)


slope_numeric = (difference_unit_cell(u + h) - difference_unit_cell(u - h)) / (2 * h)
slope_formula = 4 * pi - np.sum(np.exp(-norm2 / (4 * u))) / (2 * root_pi * u**1.5)
assert abs(slope_numeric - slope_formula) < 1e-5

# Example inputs: rough GaAs values and a chosen charge width
K = (constants.physical_constants["Rydberg constant times hc in eV"][0]
     * constants.physical_constants["Bohr radius"][0] * 1e9)
rydberg = constants.physical_constants["Rydberg constant times hc in eV"][0]
bohr_nm = constants.physical_constants["Bohr radius"][0] * 1e9
charge, eps, eps_static = -3, 11.0, 13.0
lattice, width = 0.565, 0.15
scale = K * charge**2 / eps

isolated = isolated_field_energy(width)
assert abs(isolated * root_pi * width - 1) < 1e-9

print(f"alpha, reciprocal route = {alpha:.8f}")
print(f"alpha, real-space route = {alpha_real_space:.8f}")
print(f"slope test at s/L=0.25: numeric {slope_numeric:.6f}, formula {slope_formula:.6f}")
print(f"K = 1 Ry bohr = {K:.6f} eV nm")
print(f"charge q = {charge} e, clamped-ion eps = {eps:.0f}")
print(f"lattice constant = {lattice:.3f} nm, width s = {width:.2f} nm")
print(f"prefactor K q^2/eps = {scale:.5f} eV nm")
print(f"isolated energy = {scale * isolated:.5f} eV")
print("Energy differences, periodic minus isolated, in eV:")
print("cells  L(nm)   grid       one term   two terms  full")
remainders = []
for cells in (1, 2, 3, 4):
    side = cells * lattice
    direct = grid_energy(width, side) - isolated
    one = -alpha / side
    two = one + 4 * pi * width**2 / side**3
    images = overlap_sum(width, side)
    full = two - images
    assert abs(direct - full) < 1e-8
    remainders.append((cells, direct - two, images))
    print(f"{cells}      {side:.3f}  {scale*direct:.6f}  {scale*one:.6f}"
          f"  {scale*two:.6f}  {scale*full:.6f}")
print("Grid minus two terms, and minus the overlap sum, in eV:")
for cells, rest, images in remainders[:2]:
    print(f"{cells} cells: {scale*rest:.4e}, {-scale*images:.4e}")
    assert abs(rest + images) < 1e-3 * images
for cells, rest, images in remainders[2:]:
    assert abs(rest) < 1e-8
print(f"3 cells: overlap sum gives {-scale*remainders[2][2]:.1e} eV")

side2 = 2 * lattice
nearest = 6 * erfc(side2 / (2 * width)) / side2
bound = 12 * width * np.exp(-side2**2 / (4 * width**2)) / (root_pi * side2**2)
assert nearest < bound and abs(nearest / remainders[1][2] - 1) < 1e-3
print(f"2 cells: nearest images {scale*nearest:.4e} eV, bound {scale*bound:.4e} eV")

# Main case
side = 3 * lattice
first = -scale * alpha / side
second = scale * 4 * pi * width**2 / side**3
total = first + second
print(f"Main cell: L = {side:.3f} nm, {8*27} sites, s/L = {width/side:.4f}")
print(f"inverse-length term = {first:.5f} eV")
print(f"inverse-volume term = {second:.5f} eV")
print(f"sum = {total:.5f} eV = {total/rydberg:.6f} Ry")
print(f"correction to add = {-total:.5f} eV")

# Tetrahedral lobes at half-bond distance, same second moment as the Gaussian
lobe_distance = np.sqrt(3) / 8 * lattice
lobe_width = np.sqrt(width**2 - lobe_distance**2 / 3)
corners = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
lobes = corners * lobe_distance / np.sqrt(3)


def tetrahedral_remainder(side):
    g = 2 * pi * vectors / side
    g2 = np.sum(g**2, axis=1)
    form = np.abs(np.mean(np.exp(1j * g @ lobes.T), axis=1))**2
    periodic = 4 * pi / side**3 * np.sum(form * np.exp(-g2 * lobe_width**2) / g2)
    alone = 4 / (root_pi * lobe_width)
    for i in range(4):
        for j in range(4):
            if i != j:
                r = np.linalg.norm(lobes[i] - lobes[j])
                alone += erf(r / (2 * lobe_width)) / r
    alone /= 16
    return periodic - alone + alpha / side - 4 * pi * width**2 / side**3


rest3 = tetrahedral_remainder(3 * lattice)
rest4 = tetrahedral_remainder(4 * lattice)
power = np.log(abs(rest3 / rest4)) / np.log(4 / 3)
assert abs(power - 5) < 0.1
print(f"lobe distance = {lobe_distance:.4f} nm, lobe width = {lobe_width:.4f} nm")
print(f"tetrahedral remainder: 3 cells {scale*rest3:.3e} eV, 4 cells {scale*rest4:.3e} eV")
print(f"its inverse power of L = {power:.3f}")

# Wavevector-dependent screening with a Thomas-Fermi length
valence_density = 32 / lattice**3
fermi_k = (3 * pi**2 * valence_density)**(1 / 3)
screen_k = np.sqrt(4 * fermi_k / (pi * bohr_nm))
screen_length = 1 / screen_k
g2 = 4 * pi**2 * norm2 / side**2
extra_periodic = (4 * pi / side**3 * (1 - 1 / eps)
                  * np.sum(np.exp(-g2 * width**2) / (g2 + screen_k**2)))
extra_isolated = (1 - 1 / eps) * 2 / pi * quad(
    lambda k: k**2 / (k**2 + screen_k**2) * np.exp(-k**2 * width**2),
    0, 10 / width, epsabs=1e-12, epsrel=1e-11, limit=200)[0]
extra_direct = extra_periodic - extra_isolated
extra_formula = -4 * pi * (1 - 1 / eps) * screen_length**2 / side**3
assert abs(extra_direct - extra_formula) < 1e-7
extra_energy = K * charge**2 * extra_direct
print(f"Thomas-Fermi length = {screen_length:.5f} nm")
print(f"nonlocal screening adds {extra_energy:.5f} eV"
      f" (formula {K*charge**2*extra_formula:.5f} eV)")
print(f"inverse-volume total with it = {second + extra_energy:.5f} eV")

# Further neglected effects, sized with rough inputs
ionic_change = total * (eps / eps_static - 1)
thermal_rate, temperature = 1e-4, 300.0
thermal_change = total * (1 / (1 + thermal_rate * temperature) - 1)
print(f"static eps = {eps_static:.0f}: difference becomes {total+ionic_change:.5f} eV")
print(f"change from ionic screening = {ionic_change:.5f} eV")
print(f"assumed relative eps drift = {thermal_rate:.0e} per K")
print(f"change over {temperature:.0f} K = {thermal_change:.5f} eV")

print("verified")
```

Printed output:

```
alpha, reciprocal route = 2.83729748
alpha, real-space route = 2.83729748
slope test at s/L=0.25: numeric 10.508762, formula 10.508762
K = 1 Ry bohr = 0.719982 eV nm
charge q = -3 e, clamped-ion eps = 11
lattice constant = 0.565 nm, width s = 0.15 nm
prefactor K q^2/eps = 0.58908 eV nm
isolated energy = 2.21567 eV
Energy differences, periodic minus isolated, in eV:
cells  L(nm)   grid       one term   two terms  full
1      0.565  -2.084611  -2.958204  -2.034742  -2.084611
2      1.130  -1.363669  -1.479102  -1.363669  -1.363669
3      1.695  -0.951866  -0.986068  -0.951866  -0.951866
4      2.260  -0.725122  -0.739551  -0.725122  -0.725122
Grid minus two terms, and minus the overlap sum, in eV:
1 cells: -4.9869e-02, -4.9869e-02
2 cells: -3.1253e-07, -3.1253e-07
3 cells: overlap sum gives -2.8e-15 eV
2 cells: nearest images 3.1253e-07 eV, bound 3.2288e-07 eV
Main cell: L = 1.695 nm, 216 sites, s/L = 0.0885
inverse-length term = -0.98607 eV
inverse-volume term = 0.03420 eV
sum = -0.95187 eV = -0.069961 Ry
correction to add = 0.95187 eV
lobe distance = 0.1223 nm, lobe width = 0.1323 nm
tetrahedral remainder: 3 cells -3.970e-05 eV, 4 cells -9.357e-06 eV
its inverse power of L = 5.024
Thomas-Fermi length = 0.04890 nm
nonlocal screening adds -0.03634 eV (formula -0.03634 eV)
inverse-volume total with it = -0.00214 eV
static eps = 13: difference becomes -0.80542 eV
change from ionic screening = 0.14644 eV
assumed relative eps drift = 1e-04 per K
change over 300 K = 0.02772 eV
verified
```
